Question: How do two Fowler–Nordheim voltage shifts give the trapped charge and its position?

I am working on an exercise about a capacitor with 50 nm of thermal SiO₂, in which a stress has left electrons trapped on water-related sites. The same small tunnelling current is forced through the oxide before and after the stress, in both directions. The made-up readings say that the voltage magnitude has risen by 1.2 V with the gate positive and by 2.8 V with the gate negative. Why do the two shifts differ, and how do I get the amount of charge and its depth from them?

Answer

If the charge lies outside the tunnelling regions and the stress leaves the barrier heights and the tunnelling mass unchanged, a fixed current fixes the field at the injecting electrode, so each shift weights the charge by its distance from the opposite electrode. The six problems below prove this, solve for the charge and its centroid, and apply the result to your readings.

Conventions and premises

The oxide is a planar layer of uniform permittivity ε, with the gate at x = 0 and the substrate at x = d. The elementary charge is q > 0, and E(x) is the field component pointing from gate to substrate.

The oxide is uncharged before the stress. Afterwards it holds a laterally uniform charge density ρ(x), negative for electrons. The charge per area, its first moment and, for Q ≠ 0, its centroid measured from the gate are

Q = ∫₀ᵈ ρ dx,   M = ∫₀ᵈ xρ dx,   x̄ = M/Q.

Both electrodes are treated as ideal conductors. The gate voltage relative to the substrate is then V = Vₒₓ + V₀, where Vₒₓ is the drop across the oxide and V₀ is a constant contact potential, taken small enough that V and Vₒₓ have the same sign. We assume that ρ stays fixed during the readings, and we leave out the space charge of the moving electrons.

Problem 1. Express the oxide voltage through the field at either electrode.

Solution. Gauss's law gives

E(x) = E(0) + (1/ε) ∫₀ˣ ρ(x′) dx′,

so the fields at the two electrodes are related by

E(d) = E(0) + Q/ε.   (1)

The oxide voltage is Vₒₓ = ∫₀ᵈ E dx. Exchange the order of the two integrations. The charge at x′ adds to the field over the remaining length d − x′, so the double integral becomes ∫₀ᵈ (d − x′)ρ(x′) dx′ = Qd − M. Hence

Vₒₓ = E(0)d + (Qd − M)/ε.   (2)

Eliminating E(0) with (1) gives the second form,

Vₒₓ = E(d)d − M/ε.   (3)

Problem 2. Find the condition under which a fixed tunnelling current means a fixed field at the cathode.

Solution. Let y be the distance from the cathode, F the magnitude of the field there, Φ the barrier height above the cathode's Fermi level and m the tunnelling mass in the oxide. Take a free-electron cathode with electron mass m₀ at zero temperature, and omit the image force. Where the oxide next to the cathode is uncharged, its conduction band edge lies above the Fermi level by

U(y) = Φ − qFy.

This reaches zero at the tunnelling length

t = Φ/(qF),   (4)

and we require t < d. The layer 0 < y < t is the tunnelling region. The WKB transmission at the Fermi level is exp(−G), with

G = (2/ħ) ∫₀ᵗ √(2mU) dy = B/F,   B = 4√(2mΦ³)/(3ħq).

Expanding the exponent to first order in energy about the Fermi level and summing over the incident electrons gives the Fowler–Nordheim law,

J = AF² exp(−B/F),   A = q³m₀/(16π²ħΦm).   (5)

Its derivative, dJ/dF = A(2F + B) exp(−B/F), is positive. Each current density J therefore belongs to a single F.

Trapped charge beyond y = t leaves U(y) in the tunnelling region unchanged at given F, so (5) still holds. We assume that the stress does not alter Φ or m, and that the field does not reverse farther on, so that the emerging electrons reach the anode. Under these premises, and with the charge outside the tunnelling region, the same J means the same F before and after the stress.

Problem 3. Calculate the shift in voltage magnitude at constant current for each polarity.

Solution. With the gate positive, the substrate is the cathode. Call its field F₊ and its tunnelling length t₊. The field points towards the substrate, so E(d) = F₊, and (3) gives

|Vₒₓ| = F₊d − M/ε.

Before the stress the same current needed F₊d. The difference, in which V₀ cancels, is the shift for substrate injection:

D₊ = −M/ε = −Qx̄/ε.   (6)

With the gate negative, the gate is the cathode, with field F₋ and tunnelling length t₋. Now E(0) = −F₋ and Vₒₓ is negative, so (2) gives

|Vₒₓ| = F₋d − (Qd − M)/ε.

The shift for gate injection is

D₋ = −(Qd − M)/ε = −Q(d − x̄)/ε.   (7)

Both F₊ and F₋ have dropped out. The two barriers may therefore differ, and so may the currents chosen for the two polarities.

In each case the shift is −Q/ε times the distance from the centroid to the anode. Trapped electrons make both shifts positive. Electrons with their centroid in the half nearer the gate give D₋ > D₊, which is why your two readings differ.

Problem 4. Solve for the charge and its centroid, and find what the two readings can and cannot determine.

Solution. Adding (6) and (7) removes M and leaves D₊ + D₋ = −Qd/ε. Dividing (6) by this sum removes Q. Thus

Q = −ε(D₊ + D₋)/d,   x̄ = d·D₊/(D₊ + D₋).   (8)

Both polarities were used, so the charge must lie outside both tunnelling regions, within t₋ ≤ x ≤ d − t₊. The centroid formula also needs D₊ + D₋ ≠ 0.

The profile enters (6) and (7) through Q and M alone. A thin sheet and a broad layer with the same charge and centroid give the same pair of shifts, so the readings do not determine the width.

If both signs of charge are present, Q is the net charge. Charge of a single sign gives shifts of the same sign, so shifts of opposite sign prove that both signs are present. For zero net charge, D₊ = −D₋ = −M/ε, and the readings give the dipole moment per area instead of a centroid.

Reading errors δD₊ and δD₋ change the results by

δQ = −ε(δD₊ + δD₋)/d,

δx̄ = d(D₋δD₊ − D₊δD₋)/(D₊ + D₋)²,

the second to first order. If each error is at most δ in magnitude and both shifts are positive, then

|δQ| ≤ 2εδ/d,   |δx̄| ≤ dδ/(D₊ + D₋).   (9)

Problem 5. Find what (8) returns when some charge lies inside a tunnelling region. Work to first order in the charge inside that region, and for this problem take constant current to mean constant exponent G.

Solution. Put a sheet of charge Q at a distance s < t from the cathode, and let the cathode field change by δF. Beyond the sheet, Gauss's law adds −Q/ε to the field magnitude. The barrier changes by

δU = −q δF y   for y < s,

δU = −q δF y + (qQ/ε)(y − s)   for y > s.

The displacement of the turning point contributes nothing at first order, because √U vanishes there. With the unperturbed barrier U = qF(t − y), the change of the exponent is

δG = (√(2m)/ħ) ∫₀ᵗ δU/√(qF(t − y)) dy.

The substitution z = t − y gives

∫ₛᵗ (y − s)/√(t − y) dy = (4/3)(t − s)^(3/2),

and the same formula with s = 0 handles the term in δF. Setting δG = 0 yields

δF = (Q/ε)(1 − s/t)^(3/2).

For either polarity, Problem 3 gives the voltage magnitude as d times the cathode field, minus Q(d − s)/ε. The shift is therefore

D = −(Q/ε)[d − s − d(1 − s/t)^(3/2)].   (10)

At s = t this joins the result of Problem 3. At s = 0 it vanishes, so a sheet on the cathode surface produces no shift for injection from that electrode.

Now spread Q evenly from the gate to a depth w, with t₋ < w < d − t₊, so that x̄ = w/2. The substrate's tunnelling region is empty, and (6) still holds. For gate injection, the first-order contributions of the sheets add. Since ∫₀ᵗ (1 − s/t)^(3/2) ds = 2t/5,

D₋ = −(Q/ε)(d − w/2 − ηd),   η = 2t₋/(5w).

The sum of the shifts is −(Qd/ε)(1 − η), and (8) returns the apparent values

Q′ = (1 − η)Q,   x̄′ = x̄/(1 − η).   (11)

The magnitude of the charge comes out too small, and the centroid comes out too far from the gate.

Problem 6. Apply the result to the 50 nm oxide, with D₊ = 1.2 V and D₋ = 2.8 V.

Let each shift be uncertain by δ = 0.02 V. Let each of the four readings, two before the stress and two after, last τ = 1 s at J = 1 × 10⁻⁷ A/cm².

Describe the oxide by a model with these assumed parameters: relative permittivity 3.9, barrier Φ = 3.1 eV at both electrodes with V₀ = 0, and mass m = 0.5 m₀. Model the water-related sites as traps that are neutral when empty and do not release electrons. Their assumed density is Nₜ = 1 × 10¹³ cm⁻² and their assumed capture cross-section is σ = 1 × 10⁻¹⁷ cm². They are assumed to lie at least 5 nm from either electrode. Results that use these parameters belong to the model.

(a) Find the charge and the centroid.
(b) Check that the charge lies outside both tunnelling regions.
(c) Bound the charge trapped by the readings themselves.
(d) Find the error if the filled sites instead reached up to the gate.

Solution. (a) The shifts add up to 4.0 V. Equation (8) gives

Q = −2.76 × 10⁻⁷ C/cm²,   x̄ = 15 nm from the gate.

The charge corresponds to N = −Q/q = 1.72 × 10¹² trapped electrons per cm², which fill 17 % of the model's sites. By (9), the reading errors allow N to be off by 1.7 × 10¹⁰ cm⁻² and x̄ by 0.25 nm. The value of x̄ uses the two shifts and d, with no assumed parameter entering its formula.

(b) Solving (5) at the chosen current gives F₊ = F₋ = 0.775 V/nm. The uncharged oxide needs 38.7 V in either direction. The charged oxide needs +39.9 V for substrate injection and −41.5 V for gate injection.

By (4), both tunnelling lengths are 4.00 nm, which is less than the assumed margin of 5 nm. The field magnitude grows through the trapped electrons from cathode to anode, where by (1) it reaches 0.855 V/nm in both polarities. It does not reverse, so the conditions of Problem 2 are met.

One profile that respects the margin and reproduces both readings is a uniform layer from 5 nm to 25 nm below the gate.

(c) With first-order capture, the trapped density grows at the rate σ(J/q)(Nₜ − N), which is at most σJNₜ/q. The four readings together add at most

ΔN = 4τσJNₜ/q = 2.5 × 10⁸ cm⁻².

By (6) and (7), this changes either shift by at most qΔN·d/ε = 0.58 mV. That is less than a tenth of δ, so the premise of fixed charge holds within the reading error.

(d) Spread the same Q evenly from the gate to w = 30 nm, which keeps the same centroid. The charge inside the gate's tunnelling region changes the field across that region by the fraction |Q|t₋/(εwF₋) = 0.014, and this is the expansion parameter of Problem 5.

Equation (11) gives η = 5.3 %. For that profile the two-polarity method would report 1.63 × 10¹² electrons per cm² at 15.8 nm, in place of the true 1.72 × 10¹² per cm² at 15 nm from the gate.